\section*{Exponential saturation in an atomic-layer-deposition pulse: two derivations}

\section{A surface that stops accepting molecules}

A wafer lies in a heated reactor, and its surface carries hydroxyl groups left by a water pulse. A valve opens and HfCl$_4$ vapour flows over it. Molecules that find a free hydroxyl group can react and stay, bound through hafnium. The chlorine atoms that remain on the hafnium do not react with further HfCl$_4$, so a covered spot accepts nothing more. After a purge, water replaces the chlorine by hydroxyl groups, and the cycle can begin again. This is how atomic layer deposition builds the HfO$_2$ film of a high-k gate stack.

The valve must stay open long enough for the surface to fill. How does the filled fraction grow with time, and how long is long enough? That uptake stops by itself does not settle the question, since many different curves level off at a final value. The shape follows from how the reaction rate depends on the room that is left.

Let $N_s$ be the number of precursor molecules per area on the saturated surface. The surface is described as $N_s$ places per area, each taking one molecule, and $\theta$ is the filled fraction, with $\theta=0$ when the pulse starts. The assumptions are these:
\begin{itemize}
\item Molecules strike the flat surface at a constant rate $\Phi$ per area, evenly and at random.
\item A molecule that strikes an empty place reacts with probability $s_0$, the same for all places and at all coverages. Otherwise it leaves.
\item A molecule that strikes a filled place leaves.
\item A molecule that has reacted stays.
\end{itemize}
This is irreversible Langmuir adsorption. The result to be derived is
\begin{equation}
\theta(t)=1-e^{-t/\tau},\qquad \tau=\frac{N_s}{s_0\Phi}.
\label{eq:law}
\end{equation}

\section{The impact flux}

Both derivations need $\Phi$. Let the precursor vapour have number density $n$, molecular mass $m$ and temperature $T$, and let $v$ be the velocity component towards the surface. In equilibrium its distribution is
\begin{equation}
f(v)=\sqrt{\frac{m}{2\pi kT}}\;e^{-mv^2/2kT}.
\end{equation}
Molecules with velocity $v>0$ that reach unit area in a time $dt$ come from a layer of thickness $v\,dt$. Hence
\begin{equation}
\Phi=n\int_0^\infty v f(v)\,dv
=n\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}
=n\sqrt{\frac{kT}{2\pi m}},
\end{equation}
where $\int_0^\infty v\,e^{-mv^2/2kT}dv=kT/m$ was used. With the partial pressure $p=nkT$,
\begin{equation}
\Phi=\frac{p}{\sqrt{2\pi mkT}}.
\label{eq:flux}
\end{equation}
The pressure here is that of the precursor alone. A carrier gas does not alter this one-way flux as long as the precursor density at the surface is $n$ and only a small fraction of the impacts leads to a reaction.

\section{First derivation: a balance for the whole surface}

During $dt$, $\Phi\,dt$ molecules strike each unit of area. A fraction $1-\theta$ of them meets an empty place, and a fraction $s_0$ of those reacts. The number of molecules held per area is $N_s\theta$, so
\begin{equation}
N_s\frac{d\theta}{dt}=s_0\Phi(1-\theta)
\quad\Longrightarrow\quad
\frac{d\theta}{dt}=\frac{1-\theta}{\tau}.
\label{eq:balance}
\end{equation}
There is no loss term, because nothing desorbs. Separating the variables and integrating from the empty surface gives
\begin{equation}
\int_0^{\theta}\frac{d\theta'}{1-\theta'}=\int_0^t\frac{dt'}{\tau}
\quad\Longrightarrow\quad
-\ln(1-\theta)=\frac{t}{\tau}.
\label{eq:log}
\end{equation}
The minus sign comes from the derivative of $1-\theta'$. Taking the exponential yields Eq.~\eqref{eq:law}.

For $t\ll\tau$ the law becomes $\theta\simeq t/\tau$, or $N_s\theta\simeq s_0\Phi t$: nearly every impact finds an empty place, and the uptake does not yet depend on $N_s$. If this initial rate persisted, the surface would be full at $t=\tau$. It falls instead, and at $t=\tau$ the coverage is $1-1/e$, about 63\%. In this smooth description full coverage is approached but not reached at any finite time. A surface with a finite number of places does fill, after about $\tau$ times the natural logarithm of that number.

If the flux varies in time, the same separation of variables gives
\begin{equation}
-\ln(1-\theta)=\frac{s_0}{N_s}\int_0^t\Phi(t')\,dt'.
\label{eq:dose}
\end{equation}
The coverage then depends on the accumulated number of impacts, not on their timing. The exponential in time is the special case of constant flux.

\section{Second derivation: the fate of one place}

Now consider a surface of area $A$ with a finite number $M=N_sA$ of places, and follow one of them. Give each arriving molecule a label in advance: with probability $s_0$ it is ``ready to react'', otherwise it is not. The label has no effect if the molecule lands on a filled place, so this changes nothing in the model.

An impact hits the chosen place with probability $1/M$. The probability that it hits this place and is ready to react is $s_0/M$. The place is still empty after $j$ impacts if none of them did both. Since the impacts are independent,
\begin{equation}
q_j=\left(1-\frac{s_0}{M}\right)^j .
\label{eq:survival}
\end{equation}

The number of impacts in a given time is itself random. For independent arrivals at a constant mean rate it follows the Poisson distribution with mean $\nu=\Phi At$. Averaging Eq.~\eqref{eq:survival} over it gives
\begin{align}
q(t)&=\sum_{j=0}^{\infty}e^{-\nu}\frac{\nu^j}{j!}\left(1-\frac{s_0}{M}\right)^j
=e^{-\nu}\exp\!\left[\nu\left(1-\frac{s_0}{M}\right)\right]\nonumber\\
&=e^{-\nu s_0/M}.
\end{align}
The sum is the power series of the exponential function. The exponent is
\begin{equation}
\frac{\nu s_0}{M}=\frac{\Phi At\,s_0}{N_sA}=\frac{s_0\Phi t}{N_s}=\frac{t}{\tau}.
\end{equation}
All places are equivalent, so the mean empty fraction equals the probability that one place is empty: $1-\langle\theta\rangle=e^{-t/\tau}$. This is Eq.~\eqref{eq:law} again, now for the mean coverage of a surface with any number of places.

The exponential has a simple meaning here. An empty place does not remember the impacts it has survived, so its chance of being filled in the next interval is always the same. At $t=\tau$ a place has been struck $\Phi\tau/N_s=1/s_0$ times on average.

A direct simulation tests the law without using a rate equation. Impacts were thrown at random on 200\,000 places with a reaction probability of 0.1. At $t/\tau=0.5$, 1, 2 and 3 the filled fractions were 0.3939, 0.6332, 0.8645 and 0.9502. Equation~\eqref{eq:law} gives 0.3935, 0.6321, 0.8647 and 0.9502. The differences are of the size expected from the finite number of places.

\section{What each derivation assumes}

The first derivation needs the total reaction rate to be proportional to the free fraction. It does not ask which places are free. Suppose that adsorbed molecules hop between equivalent places. Hopping changes neither the number of free places nor the chance that a random impact finds one, so Eq.~\eqref{eq:balance} survives. The second derivation, as written, does not: a chosen place can now be filled or emptied by a neighbour. In return, the first derivation treats the coverage as a smooth quantity without fluctuations, whereas the second holds for the mean of even a small surface.

The second derivation also shows what happens if the places differ. Let molecules stay where they react, and let place $i$ have reaction probability $s_i$. With $x=\Phi t/N_s$ impacts per place on average, the mean empty fraction is
\begin{equation}
1-\langle\theta\rangle=\big\langle e^{-s_ix}\big\rangle\;\ge\;e^{-\langle s_i\rangle x},
\end{equation}
because the exponential is a convex function. The initial slope is still set by the mean $\langle s_i\rangle$, but the reluctant places fill late and stretch the tail. A single balance with one $s_0$ would miss this.

Both derivations fail when one molecule's reaction depends on more than one place. Suppose that it needs two free neighbouring places. In mean field, the two are taken to be free independently. This is an assumption, and hopping alone does not secure it when a molecule keeps both places as it moves. On a line, for instance, a free place is then followed by another with probability $(1-\theta)/(1-\theta/2)$, which exceeds $1-\theta$, so free pairs are more common and the surface fills faster. In mean field the rate contains the square of the free fraction. Writing $u=1-\theta$ and keeping the same initial rate,
\begin{equation}
\frac{du}{dt}=-\frac{u^2}{\tau}
\;\Longrightarrow\;
\frac{d}{dt}\left(\frac1u\right)=\frac1\tau
\;\Longrightarrow\;
\theta=\frac{t/\tau}{1+t/\tau}.
\label{eq:two}
\end{equation}
This surface also saturates, but its missing fraction falls only as $\tau/t$ at late times. Self-limitation by itself therefore does not imply an exponential. If the molecules stay where they react, isolated free places are left over: uptake ends below full coverage, and Eq.~\eqref{eq:two} does not hold.

\section{A pulse in numbers}

Solving Eq.~\eqref{eq:log} for the time needed to reach coverage $\theta$ gives
\begin{equation}
t(\theta)=\tau\ln\frac{1}{1-\theta}.
\label{eq:time}
\end{equation}
Each further factor of ten in the missing fraction costs the same extra time, $\tau\ln10\simeq2.3\,\tau$.

Take HfCl$_4$ at 573 K and a partial pressure of 10 mTorr in nitrogen at a total pressure of 1 Torr. Let $s_0=0.01$ and $N_s=2.0\times10^{14}$ cm$^{-2}$. These values are illustrative, and $s_0$ in particular is uncertain. With a molecular mass of 320.29 u, Eq.~\eqref{eq:flux} gives $\Phi=8.2\times10^{17}$ cm$^{-2}$\,s$^{-1}$, so
\begin{equation}
\tau=\frac{2.0\times10^{14}\ \mathrm{cm^{-2}}}{0.01\times8.2\times10^{17}\ \mathrm{cm^{-2}\,s^{-1}}}
=0.0244\ \mathrm{s}=24.4\ \mathrm{ms}.
\end{equation}
The ideal coverage is 64\% after 25 ms, 87\% after 50 ms and 98\% after 100 ms. Reaching 90\%, 99\% and 99.9\% takes 56, 112 and 168 ms. A pulse of 200 ms lasts $8.2\,\tau$ and leaves a fraction $e^{-8.2}$, about 0.03\%, of the places empty.

If each adsorbed hafnium atom ends up in one HfO$_2$ unit of mass $m_{\rm ox}$, a saturated cycle adds the thickness $N_sm_{\rm ox}/\rho$. For a density $\rho=10$ g/cm$^3$ this is 0.070 nm. A longer pulse does not raise this value in the model; it only brings the surface closer to it.

The comfortable margin rests on $s_0$. If $s_0$ were 0.001, with flux, $N_s$ and pulse length unchanged, the pulse would last only $0.82\,\tau$ and fill 56\% of the places.

\section{When the places are not independent}

For the same 200 ms pulse, the two-place law~\eqref{eq:two} leaves $1/(1+8.2)$, or 11\%, of the saturated layer missing. This comparison holds $\tau$, and hence the initial rate, fixed, and it assumes that the free places stay randomly mixed. Mobile molecules that keep both places, in equilibrium on a square lattice, would leave about 8\% instead.

Bulky ligands can act differently, by covering places next to the one where the molecule has reacted. A simple model is a square lattice on which each adsorbed molecule blocks its four nearest neighbours. In a simulation with 160\,000 lattice places, uptake stopped with a share 0.364 of them occupied. Let $N_L$ be the density of lattice places. The saturation density is then $N_s=0.364\,N_L$, and coverage is counted relative to this jammed state.

Late in the pulse most remaining free places are isolated from each other. Each fills independently at the rate $s_0\Phi/N_L$, so the tail is exponential with the time constant
\begin{equation}
\frac{N_L}{s_0\Phi}=\frac{N_s}{0.364\,s_0\Phi}\simeq2.7\,\tau .
\end{equation}
The simulation tests this argument. Between three and four would-be reactive impacts per lattice place, the missing coverage fell by the factor 0.37. About 1400 molecules were still missing at the start of this interval, so the statistical uncertainty is about 0.01, and within it the factor agrees with $1/e\simeq0.37$. At the same initial rate and final density, this surface needs $10.7\,\tau$ to reach 99\%, against $4.6\,\tau$ for independent places. After 200 ms it still lacks 2.4\% in this run. Runs of this size scatter by about $0.1\,\tau$ and 0.05 percentage points; a lattice twenty times larger gives $10.65\,\tau$, 2.5\% and a decay factor of 0.36.

\section{When molecules leave again}

Let adsorbed molecules desorb at the rate $k_d$. The balance becomes
\begin{equation}
\frac{d\theta}{dt}=\frac{1-\theta}{\tau}-k_d\theta
=\frac1\tau-\left(\frac1\tau+k_d\right)\theta .
\end{equation}
The right-hand side vanishes at $\theta_e=1/(1+k_d\tau)$, and the distance from $\theta_e$ decays at the rate $1/\tau+k_d$. From an empty surface,
\begin{equation}
\theta(t)=\frac{1}{1+k_d\tau}\left[1-e^{-(1/\tau+k_d)t}\right].
\end{equation}
The curve is still exponential, but its plateau lies below one and depends on pressure through $\tau$. While precursor is supplied, the irreversible law for the coverage returns when $k_d\tau\ll1$.

The purge sets a harder condition, because it lasts much longer than $\tau$ and brings no new precursor: $k_d$ times the purge time must be small. Take $k_d=\nu_0e^{-E_d/kT}$ with an attempt rate $\nu_0=10^{13}$ s$^{-1}$ and an assumed desorption energy $E_d=2.0$ eV. Then $k_d=2.6\times10^{-5}$ s$^{-1}$, and a 5 s purge removes 0.013\% of the layer. The loss would reach 1\% at $E_d=1.78$ eV, for the same temperature and attempt rate.

\section{When the flux is not constant}

The surface consumes the vapour that feeds it. Consider a well-stirred reactor in which a 300 mm wafer faces a lid 10 mm away, and let both take up precursor. Their total area is $A=1414$ cm$^2$. For a gas flow of 1000 sccm with 1\% precursor, the supply is $F=4.48\times10^{18}$ molecules per second. At full pressure, an empty surface would consume
\begin{equation}
s_0\Phi A=1.16\times10^{19}\ \mathrm{s^{-1}},\qquad
\beta=\frac{s_0\Phi A}{F}=2.59 .
\end{equation}
The empty surface asks for more than the flow delivers, so the flux cannot be constant at the start.

Let $P$ be the precursor pressure divided by its steady value $p$, and let $t_r=26.6$ ms be the residence time of the gas. With the valve open, inflow, outflow and uptake give
\begin{equation}
t_r\frac{dP}{dt}=1-P-\beta P(1-\theta),\qquad
\tau\frac{d\theta}{dt}=P(1-\theta).
\end{equation}
The second equation turns the last term of the first into $-\beta\tau\,d\theta/dt$. Integrating the first from $P=0$ and $\theta=0$,
\begin{equation}
t_rP=t-\int_0^tP\,dt'-\beta\tau\theta .
\end{equation}
By Eq.~\eqref{eq:dose} the integral of $P$ equals $-\tau\ln(1-\theta)$. Therefore
\begin{equation}
-\ln(1-\theta)=\frac{t-t_rP-\beta\tau\theta}{\tau}.
\label{eq:reactor}
\end{equation}
Near saturation, with $P$ and $\theta$ close to one, this is the ideal law delayed by $t_r+\beta\tau$. The depletion part of the delay is
\begin{equation}
\beta\tau=\frac{s_0\Phi A}{F}\,\frac{N_s}{s_0\Phi}=\frac{N_sA}{F}=63\ \mathrm{ms}.
\end{equation}
It is the time the supply needs to deliver one saturated layer, and $s_0$ has dropped out.

For the 200 ms pulse, setting $P=\theta=1$ on the right of Eq.~\eqref{eq:reactor} gives $(200-26.6-63.1)/24.4=4.5$, or about 1.1\% missing. Numerical integration of the two equations gives 0.98\% when the valve closes. The vapour still in the reactor continues to react during the purge. With the inflow set to zero, integration until $P=0$ cancels the $t_r$ term:
\begin{equation}
-\ln(1-\theta_\infty)=\frac{t_p-\beta\tau\theta_\infty}{\tau},
\end{equation}
where $t_p$ is the pulse length and $\theta_\infty$ the final coverage. The missing fraction ends at 0.36\%, thirteen times the ideal value but still small.

Diffusion through the nitrogen adds a further delay. Let the precursor cross a distance $L$ with diffusion coefficient $D$, and let $n_w$ be its density at the surface. With $c=\Phi/n$, steady supply equals reaction when
\begin{equation}
\frac{D(n-n_w)}{L}=s_0c\,n_w(1-\theta)
\;\Longrightarrow\;
\frac{n_w}{n}=\frac{1}{1+\delta(1-\theta)},\quad \delta=\frac{s_0cL}{D}.
\end{equation}
The flux is reduced by this ratio, so $[1/(1-\theta)+\delta]\,d\theta=dt/\tau$, which integrates to $-\ln(1-\theta)+\delta\theta=t/\tau$. A hard-sphere estimate with a collision diameter of 0.5 nm gives $D\simeq150$ cm$^2$/s; $D$ varies as the inverse square of this assumed diameter. For $L=5$ mm, half the gap, $\delta\simeq0.16$ and the delay $\delta\tau$ is about 4 ms. This is an order of magnitude only: the steady profile itself needs about a millisecond to form, and if the precursor is fed throughout the gap instead of at the distance $L$, the added delay is nearer 1 ms.

\section{The model beside a real process}

The thickness per cycle of 0.07 nm follows from the chosen $N_s$ and is not a prediction. The time curve rests on further assumptions. In this example the assumption of constant flux clearly fails: in the stirred model, depletion and gas residence delay saturation by about 90 ms, nearly four times $\tau$. Perfect stirring is an idealization: with the diffusion coefficient above, diffusion over the wafer radius $R$ would take about $R^2/4D\simeq0.4$ s, much longer than $t_r$. In a reactor with gas flowing across the wafer, the upstream part can fill first, which the stirred model cannot show. Ligand blocking and two-place reactions could matter more, leaving about 2.5\% and, in mean field, 11\% missing in the models above, but which of them describes a given surface has to be found by measurement. Competition from the HCl released by the reaction, and the slow transport into deep trenches, are not included.

A measurement can separate some of these cases. If the local exposure is known and the saturated uptake has been reached, plot the natural logarithm of the missing fraction against exposure. Independent, equal places give a straight line of slope $-s_0/N_s$ when exposure is counted in impacts per area. For the two-place law, the reciprocal of the missing fraction is straight instead. A straight logarithmic plot is not proof of the ideal law: reversible uptake at constant pressure, measured from its plateau, is also straight, and the blocking model is nearly straight in its tail, so the early part of the curve must be included. Plotting against valve time would mix the surface reaction with the response of the reactor. The complete set of values for this example is in the numerical output.

\section*{Computed results}
\begin{verbatim}
Temperature: 573 K
HfCl4 partial pressure: 10.0 mTorr
Total pressure: 1.0 Torr
HfCl4 molecular mass: 320.29 u
Reaction probability s0: 0.010
Saturation density N_s: 2.00e+14 cm^-2
Pulse length: 200 ms
Impact flux Phi: 8.200e+17 cm^-2 s^-1
Time constant tau: 24.39 ms
Exposure p*tau: 2.439e-04 Torr s
Random impacts, t/tau=0.5: theta=0.3939, law=0.3935
Random impacts, t/tau=1.0: theta=0.6332, law=0.6321
Random impacts, t/tau=2.0: theta=0.8645, law=0.8647
Random impacts, t/tau=3.0: theta=0.9502, law=0.9502
Ideal coverage at 10 ms: 33.63 %
Ideal coverage at 25 ms: 64.12 %
Ideal coverage at 50 ms: 87.13 %
Ideal coverage at 100 ms: 98.34 %
Pulse for 90.0 % coverage: 56.2 ms
Pulse for 99.0 % coverage: 112.3 ms
Pulse for 99.9 % coverage: 168.5 ms
Pulse length / tau: 8.200
Ideal missing fraction after pulse: 0.0275 %
HfO2 density used: 10.0 g/cm^3
HfO2 thickness per saturated cycle: 0.0699 nm
Wafer diameter: 300 mm; gap to lid: 10 mm
Reactive area, wafer and lid: 1414 cm^2
Total gas flow: 1000 sccm
Precursor supply: 4.478e+18 s^-1
Initial uptake at full pressure: 1.159e+19 s^-1
Uptake/supply beta: 2.589
Depletion delay beta*tau: 63.1 ms
Gas residence time t_r: 26.6 ms
Reactor, missing at valve closing: 0.979 %
Reactor, missing after purge: 0.362 %
Collision diameter used: 0.5 nm
Diffusion coefficient: 153 cm^2/s
Diffusion parameter delta: 0.159
Diffusion delay delta*tau: 3.9 ms
Desorption energy used: 2.0 eV; attempt rate: 1e+13 s^-1
Desorption rate: 2.57e-05 s^-1
Loss in 5 s purge: 0.0128 %
Energy for 1 % loss in that purge: 1.78 eV
Two-place law, missing after pulse: 10.87 %
Blocking lattice, filled share at jamming: 0.364
Blocking lattice, missing after pulse: 2.4 %
Time to 99 %: blocking 10.7 tau, ideal 4.61 tau
Blocking lattice, late decay ratio: 0.368; 1/e = 0.368
Ideal coverage if s0 = 0.001: 56.0 %
\end{verbatim}
